# Electron scattering factor of an ion: small-angle divergence and Doyle–Turner separation: verification in Python

```python
# Electron scattering factor of an ion (first Born, atomic units inside the code).
# Definition: f(q) = lim_{mu->0} (1/2pi) Int phi(r) exp(-mu r) exp(-i q.r) d^3r.
# Under test: f = 2(Z-F)/q^2 = 2 dZ/q^2 + f0, dZ = Z-N, f0 = 2(N-F)/q^2 = M2/3 - q^2 M4/60+..,
# F = Fourier transform of the electron density, Mk = Int rho r^k, s = q/(4 pi).
# Cell: Fc(q n) = sum w f exp(-i q.r) = 2Q/q^2 - 2i n.p/q + sum w f0(0) - sum w dZ (n.r)^2 + O(q).
# Slab of cells (volume V): slope of phi = 4 pi n.p/V; if p = 0, mean phi = 2 pi Fc(0,n)/V.
# Example: Cl- (RHF/aug-cc-pVTZ); model rock salt of Cl- and bare +1 point cations.
import numpy as np
from itertools import product
from scipy import constants as sc
from scipy.optimize import brentq, least_squares
from pyscf import gto, scf
from pyscf.gto.ft_ao import ft_aopair

a0 = sc.physical_constants['Bohr radius'][0] * 1e10
Eh = sc.physical_constants['Hartree energy in eV'][0]
C = 1 / (8 * np.pi**2 * a0)
assert abs(C / (sc.m_e * sc.e**2 / (8 * np.pi * sc.epsilon_0 * sc.h**2) * 1e-10) - 1) < 1e-8
s_to_q = 4 * np.pi * a0            # s in 1/A -> q in 1/bohr

mol = gto.M(atom='Cl 0 0 0', basis='aug-cc-pvtz', charge=-1, verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11
energy = mf.kernel(); assert mf.converged
D = mf.make_rdm1(); Z = 17; N = mol.nelectron; dZ = Z - N
M2 = np.sum(D * mol.intor('int1e_r2')); M4 = np.sum(D * mol.intor('int1e_r4'))

def xray(q):
    return np.einsum('gij,ij->g', ft_aopair(mol, np.array([[0.0, 0.0, q]])), D)[0].real
f0 = lambda q: 2 * (N - xray(q)) / q**2
f_mott = lambda q: 2 * (Z - xray(q)) / q**2

def panels(edges, n=10):
    x, w = np.polynomial.legendre.leggauss(n)
    lo, hi = edges[:-1, None], edges[1:, None]
    return (0.5 * (hi + lo) + 0.5 * (hi - lo) * x).ravel(), (0.5 * (hi - lo) * w).ravel()

def r_phi(points):                 # r*phi(r) from real-space Coulomb integrals
    v = np.einsum('gij,ij->g', mol.intor('int1e_grids', grids=points), D)
    return Z - np.linalg.norm(points, axis=1) * v

R = 40.0
r, w = panels(np.concatenate([[0.0], np.geomspace(1e-4, 2, 26), np.arange(2.5, R + 0.1, 0.5)]))
u = r_phi(np.outer(r, [0.0, 0.0, 1.0]))
u_tail = r_phi(np.array([[0.0, 0.0, R]]))[0]
assert abs(u_tail - dZ) < 1e-8
sph = r_phi(1.5 * np.array([[0.0, 0.0, 1.0], np.array([1, 2, 3]) / np.sqrt(14)]))
assert abs(sph[0] - sph[1]) < 1e-7

def sine_tail(q, mu, start):
    x, wx = panels(np.arange(start, start + 40 / mu, np.pi / q))
    return 2 / q * np.sum(wx * np.exp(-mu * x) * np.sin(q * x))
assert abs(sine_tail(0.7, 0.05, 0.0) * (0.7**2 + 0.05**2) / 2 - 1) < 1e-10

def f_definition(q):               # screened quadrature, polynomial extrapolation mu -> 0
    t = np.array([1.0, 2, 3, 4, 5])
    vals = [2 / q * np.sum(w * u * np.exp(-mu * r) * np.sin(q * r))
            + u_tail * sine_tail(q, mu, R) for mu in 0.01 * q * t]
    return np.polyfit(t, vals, 4)[-1]

richardson = lambda g, q: (4 * g(q) - g(2 * q)) / 3     # for g even in q
f00 = M2 / 3
assert abs(2 * np.sum(w * (u - dZ) * r) / f00 - 1) < 1e-7
assert abs(richardson(f0, 0.01) / f00 - 1) < 1e-6
assert abs(richardson(lambda q: (f00 - f0(q)) / q**2, 0.03) / (M4 / 60) - 1) < 1e-3
lead = richardson(lambda q: q**2 * f_definition(q), 0.02)
assert abs(lead - 2 * dZ) < 1e-5

print(f"a0 = {a0:.6f} A; Hartree = {Eh:.5f} eV; C = {C:.6f} 1/A")
print(f"Cl-: Z = {Z}, N = {N}, dZ = {dZ}; E(RHF/aug-cc-pVTZ) = {energy*Eh:.2f} eV")
print(f"r*phi at {R*a0:.2f} A = {u_tail:.8f} e; lim q^2 f (definition) = {lead:.6f} a.u.")
print(f"M2 = {M2*a0**2:.4f} A^2; M4 = {M4*a0**4:.3f} A^4")
print(f"f0(0) = M2/(3 a0) = {f00*a0:.4f} A")
print(f"s^2 coefficient of f0 = {-M4/60*a0*s_to_q**2:.2f} A^3")
print("s(1/A)  F(e)   C dZ/s^2(A)  f0(A)   f(A)   f_definition(A)")
for s in (0.01, 0.02, 0.05, 0.1, 0.2, 0.5, 1.0):
    q = s * s_to_q; fd = f_definition(q)
    assert abs(fd - (C * dZ / s**2 / a0 + f0(q))) < 1e-6 * (2 / q**2 + f0(q))
    assert abs(2 / q * np.sum(w * (u - dZ) * np.sin(q * r)) / f0(q) - 1) < 1e-6
    print(f"{s:.2f} {xray(q):8.4f} {C*dZ/s**2:10.4f} {f0(q)*a0:7.4f} {f_mott(q)*a0:10.4f} {fd*a0:10.4f}")
qz = brentq(lambda q: xray(q) - Z, 0.1, 1.0, xtol=1e-13)
assert abs(f_definition(qz)) < 1e-4 and f_definition(0.9 * qz) < 0 < f_definition(1.1 * qz)
print(f"zero of f: s = {qz/s_to_q:.5f} 1/A; estimate q^2=6/M2: s = {np.sqrt(6/M2)/s_to_q:.5f} 1/A")

sg = np.linspace(0, 2, 101)
target = a0 * np.array([f00] + [f0(s * s_to_q) for s in sg[1:]])
def fit(logb):
    A = np.exp(-np.outer(sg**2, np.exp(logb)))
    amp = np.linalg.lstsq(A, target, rcond=None)[0]
    return amp, A @ amp - target
sol = least_squares(lambda x: fit(x)[1], np.log([0.3, 2.0, 10.0, 50.0]), xtol=1e-13, ftol=1e-13)
amp, res = fit(sol.x)
assert np.abs(res).max() < 0.01 * target[0]
print("fit of f0, s <= 2 1/A: a(A)   = " + " ".join(f"{x:.3f}" for x in amp))
print("fit of f0, s <= 2 1/A: b(A^2) = " + " ".join(f"{x:.3f}" for x in np.exp(sol.x)))
print(f"fit: sum a = {amp.sum():.3f} A; max error = {np.abs(res).max():.4f} A")

# cells: lists of (net charge, weight, position); +1 = point cation, -1 = Cl-
aA = 5.0; a = aA / a0; h = a / 2; V = a**3 / 4; ex = np.array([1.0, 0, 0])
cells = {'A': [(1, 1.0, 0 * ex), (-1, 1.0, h * ex)],
         'B': [((-1)**sum(i), 1.0, h * np.array(i, float)) for i in product((0, 1), repeat=3)],
         'C': [(1, 1.0, 0 * ex), (-1, 0.5, h * ex), (-1, 0.5, -h * ex)]}
units = {'A': 1, 'B': 4, 'C': 1}
def Fc(cell, qv):
    q = np.linalg.norm(qv); f = {1: 2 / q**2, -1: f_mott(q)}
    return sum(wt * f[c] * np.exp(-1j * qv @ x) for c, wt, x in cell)
dipole = lambda cell, n: sum(c * wt * (n @ x) for c, wt, x in cell)
second = lambda cell, n: sum(c * wt * (n @ x)**2 for c, wt, x in cell)
finite = lambda cell, n: sum(wt * f00 for c, wt, x in cell if c == -1) - second(cell, n)
def check(cell, n):                # tolerance set by the q^4 remainder (about 3e-5 bohr)
    re = richardson(lambda q: Fc(cell, q * n).real, 0.005)
    im = richardson(lambda q: q * Fc(cell, q * n).imag, 0.005)
    assert abs(re - finite(cell, n)) < 2e-4 and abs(im + 2 * dipole(cell, n)) < 2e-4
    return re, im
rng = np.random.default_rng(1)
cluster = [(c, 1.0, rng.uniform(-3, 3, 3)) for c in (1, -1, 1, -1, 1)]
nr = np.array([2.0, -1, 2]) / 3
check(cluster[:4], nr)
charged = richardson(lambda q: q**2 * Fc(cluster, q * nr).real, 0.005)
assert abs(charged - 2 * sum(c for c, _, _ in cluster)) < 1e-5
print(f"cluster with Q = +1: lim q^2 Re Fc = {charged:.6f} a.u.")
print(f"model rock salt: a = {aA:.1f} A, h = {h*a0:.2f} A, V = {V*a0**3:.3f} A^3 per formula unit")
print(f"h^2/a0 = {h*h*a0:.4f} A; 2h/a0 = {2*h:.4f}; 2pi/V factor = {2*np.pi/V*Eh/a0:.5f} V/A")
dirs = {'100': ex, '010': np.array([0, 1.0, 0]), '111': np.ones(3) / np.sqrt(3)}
print("cell dir  n.p(e A)  lim Re Fc(A per f.u.)  lim q Im Fc(per f.u.)")
for name, cell in cells.items():
    for lab, n in dirs.items():
        re, im = check(cell, n)
        print(f"{name} {lab} {dipole(cell, n)*a0:8.4f} {re*a0/units[name]:9.4f} {round(im/units[name], 4)+0.0:8.4f}")

def slab_phi(cell, n, d, vol, x, layers=21):   # planar average of the point charges
    return sum(-2 * np.pi * c * wt * d / vol * np.abs(x - (k * d + n @ pos))
               for k in range(layers) for c, wt, pos in cell)
print(f"short-range mean potential 2pi f0(0)/V = {2*np.pi*f00/V*Eh:.3f} V")
for name, lab, d in (('C', '100', h), ('C', '010', h), ('C', '111', a / np.sqrt(3)),
                     ('B', '100', a), ('B', '111', a / np.sqrt(3))):
    n = dirs[lab]; vol = V * units[name]; cell = cells[name]
    x = d * (10 + (np.arange(400) + 0.5) / 400)
    vac = slab_phi(cell, n, d, vol, np.array([-5 * a, 30 * a]))
    assert abs(vac[0] - vac[1]) < 1e-9
    mean = slab_phi(cell, n, d, vol, x).mean() - vac[0]
    assert abs(mean + 2 * np.pi * second(cell, n) / vol) < 1e-9
    total = mean + 2 * np.pi * f00 / V
    assert abs(total - 2 * np.pi * check(cell, n)[0] / vol) < 1e-5
    print(f"slab {name} {lab}: point-charge part = {round(mean*Eh, 3)+0.0:.3f} V, total = {total*Eh:.3f} V")
ends = slab_phi(cells['A'], ex, h, V, h * np.array([8.3, 9.3]))
slope = (ends[1] - ends[0]) / h
assert abs(slope - 4 * np.pi * dipole(cells['A'], ex) / V) < 1e-10
print(f"slab A 100: slope of potential = {slope*Eh/a0:.3f} V/A")

for hkl, sign in (((1, 1, 1), -1), ((2, 0, 0), 1)):
    G = 2 * np.pi / a * np.array(hkl, float); g = np.linalg.norm(G); s = g / s_to_q
    ref = 2 / g**2 + sign * f_definition(g)
    for name in cells:
        assert abs(Fc(cells[name], G) / units[name] - ref) < 1e-5
    coul = 2 / g**2 * (1 + sign * dZ)
    print(f"G={hkl}: s = {s:.5f} 1/A, f+ = {2/g**2*a0:.4f} A, f- = {f_mott(g)*a0:.4f} A, f0 = {f0(g)*a0:.4f} A")
    print(f"   Coulomb part = {coul*a0:.4f} A, Fc = {ref*a0:.4f} A per f.u., V_G = {2*np.pi*ref/V*Eh:.3f} V")
assert abs(Fc(cells['B'], 2 * np.pi / a * ex)) < 1e-10
print("PASS")
```

Output:

```
a0 = 0.529177 A; Hartree = 27.21139 eV; C = 0.023934 1/A
Cl-: Z = 17, N = 18, dZ = -1; E(RHF/aug-cc-pVTZ) = -12505.63 eV
r*phi at 21.17 A = -1.00000000 e; lim q^2 f (definition) = -1.999996 a.u.
M2 = 10.7625 A^2; M4 = 30.542 A^4
f0(0) = M2/(3 a0) = 6.7794 A
s^2 coefficient of f0 = -151.90 A^3
s(1/A)  F(e)   C dZ/s^2(A)  f0(A)   f(A)   f_definition(A)
0.01  17.9717  -239.3366  6.7642  -232.5724  -232.5724
0.02  17.8877   -59.8342  6.7192   -53.1150   -53.1150
0.05  17.3293    -9.5735  6.4209    -3.1526    -3.1526
0.10  15.6814    -2.3934  5.5493     3.1560     3.1560
0.20  11.9771    -0.5983  3.6037     3.0054     3.0054
0.50   7.2960    -0.0957  1.0247     0.9290     0.9290
1.00   4.0068    -0.0239  0.3349     0.3110     0.3110
zero of f: s = 0.06190 1/A; estimate q^2=6/M2: s = 0.05942 1/A
fit of f0, s <= 2 1/A: a(A)   = 0.397 1.165 3.277 1.931
fit of f0, s <= 2 1/A: b(A^2) = 0.371 3.047 13.466 50.114
fit: sum a = 6.770 A; max error = 0.0111 A
cluster with Q = +1: lim q^2 Re Fc = 2.000000 a.u.
model rock salt: a = 5.0 A, h = 2.50 A, V = 31.250 A^3 per formula unit
h^2/a0 = 11.8108 A; 2h/a0 = 9.4486; 2pi/V factor = 1.53208 V/A
cell dir  n.p(e A)  lim Re Fc(A per f.u.)  lim q Im Fc(per f.u.)
A 100  -2.5000   18.5902   9.4486
A 010   0.0000    6.7794   0.0000
A 111  -1.4434   10.7163   5.4552
B 100   0.0000    6.7794   0.0000
B 010   0.0000    6.7794   0.0000
B 111   0.0000    6.7794   0.0000
C 100   0.0000   18.5902   0.0000
C 010   0.0000    6.7794   0.0000
C 111   0.0000   10.7163   0.0000
short-range mean potential 2pi f0(0)/V = 10.387 V
slab C 100: point-charge part = 18.095 V, total = 28.482 V
slab C 010: point-charge part = 0.000 V, total = 10.387 V
slab C 111: point-charge part = 6.032 V, total = 16.418 V
slab B 100: point-charge part = 0.000 V, total = 10.387 V
slab B 111: point-charge part = 0.000 V, total = 10.387 V
slab A 100: slope of potential = -14.476 V/A
G=(1, 1, 1): s = 0.17321 1/A, f+ = 0.7978 A, f- = 3.2847 A, f0 = 4.0825 A
   Coulomb part = 1.5956 A, Fc = -2.4869 A per f.u., V_G = -3.810 V
G=(2, 0, 0): s = 0.20000 1/A, f+ = 0.5983 A, f- = 3.0054 A, f0 = 3.6037 A
   Coulomb part = 0.0000 A, Fc = 3.6037 A per f.u., V_G = 5.521 V
PASS
```
